# Ballistic to Diffusive Transmission in an Isotropic Three-Dimensional Conductor: a program that tests the result

```python
"""Ballistic-to-diffusive crossover of an isotropic three-dimensional conductor.

Result under test, for length L and isotropic-scattering mean free path lambda:
    T = (4 lambda/3) / (L + 2 m lambda),   2/3 <= m <= 1,
where T is the mode-averaged transmission and m is the flux-weighted mean
direction cosine of transmitted carriers. Setting m = 2/3 gives the standard
interpolation T = L0/(L0 + L), L0 = 4 lambda/3, an upper bound on T.
The solver and the random walk measure lengths in units of lambda.
mu is the direction cosine to the wire axis; f is the excess occupation.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expn


def solve_slab(length, order=24):
    """Solve mu df/dx = -f + mean(f), with f=1 entering left, f=0 right."""
    nodes, weights = np.polynomial.legendre.leggauss(order)
    mu, w = (nodes + 1) / 2, weights / 2
    root_w = np.sqrt(w)
    matrix = (np.eye(order) - np.outer(root_w, root_w)) / np.outer(mu, mu)
    decay = np.sqrt(np.linalg.eigvalsh(matrix)[1:])

    def basis(x, cosine):
        c = cosine[:, None]
        return np.hstack([
            np.ones_like(c), x - c,
            np.exp(-decay * x) / (1 - decay * c),
            np.exp(-decay * (length - x)) / (1 + decay * c)])

    boundary = np.vstack([basis(0.0, mu), basis(length, -mu)])
    incoming = np.concatenate([np.ones(order), np.zeros(order)])
    coefficients = np.linalg.solve(boundary, incoming)
    transmitted = basis(length, mu) @ coefficients
    reflected = basis(0.0, -mu) @ coefficients
    density = np.array([
        0.5 * w @ ((basis(x, mu) + basis(x, -mu)) @ coefficients)
        for x in np.linspace(0, length, 21)])
    transmission = 2 * np.sum(w * mu * transmitted)
    mean_cosine = np.sum(w * mu**2 * transmitted) / np.sum(w * mu * transmitted)
    return transmission, mean_cosine, transmitted, reflected, density


def random_walk(length, walkers, rng):
    """Follow carriers from the left contact until they leave the conductor."""
    x = np.zeros(walkers)
    mu = np.sqrt(1 - rng.random(walkers))
    exit_cosines = []
    while x.size:
        x = x + mu * rng.exponential(size=x.size)
        exit_cosines.append(mu[x > length])
        inside = (x >= 0) & (x <= length)
        x = x[inside]
        mu = rng.uniform(-1, 1, x.size)
    return np.concatenate(exit_cosines)


def interpolation(length):
    return (4 / 3) / (4 / 3 + length)


# Boltzmann solution over four decades of length: relation, bounds, symmetry.
scan_lengths = np.logspace(-2, 2, 161)
relative_excess = []
for length in scan_lengths:
    T, m, out, back, density = solve_slab(length)
    assert abs(T * (length + 2 * m) - 4 / 3) < 1e-7
    assert np.max(np.abs(out + back - 1)) < 1e-7
    assert np.all(np.diff(density) < 1e-8)
    assert np.all(np.diff(out) > -1e-8)
    assert 2 / 3 - 1e-8 < m < 1
    assert (4 / 3) / (length + 2) < T < interpolation(length) + 1e-8
    assert T > 2 * expn(3, length) - 1e-5  # direction-quadrature error
    relative_excess.append(interpolation(length) / T - 1)
worst = int(np.argmax(relative_excess))

# Convergence with the number of directions.
convergence = max(abs(solve_slab(s, 24)[0] - solve_slab(s, 40)[0])
                  for s in (0.1, 1.0, 10.0))
assert convergence < 2e-5

# Short-conductor slope: half of the scattered carriers return.
short_length = 0.001
short_slope = (1 - solve_slab(short_length, 40)[0]) / short_length
assert abs(short_slope - 1) < 0.01  # next term is of order L log L

# Random walks test the same relation without the Boltzmann solver.
rng = np.random.default_rng(12345)
walkers = 800_000
walk_rows = []
for length in (1.0, 4.0):
    cosines = random_walk(length, walkers, rng)
    T_walk, m_walk = cosines.size / walkers, cosines.mean()
    T_error = np.sqrt(T_walk * (1 - T_walk) / walkers)
    m_error = cosines.std() / np.sqrt(cosines.size)
    T, m = solve_slab(length)[:2]
    assert abs(T_walk - T) < 5 * T_error
    assert abs(m_walk - m) < 5 * m_error
    assert abs(T_walk * (length + 2 * m_walk) - 4 / 3) < 0.01
    walk_rows.append((length, T_walk, T_error, m_walk, m_error))

# Worked example with round model parameters, SI units.
nm = 1e-9
k_fermi, mean_free_path, width = 12 / nm, 30 * nm, 20 * nm
area = width**2
L0 = 4 * mean_free_path / 3
modes = k_fermi**2 * area / (4 * np.pi)

# Count transverse plane waves with periodic side walls.
index = np.arange(-60, 61)
k_side = 2 * np.pi * index / width
k_transverse_sq = k_side[:, None]**2 + k_side[None, :]**2
open_modes = k_transverse_sq <= k_fermi**2
counted_modes = int(open_modes.sum())
mode_cosine = np.sqrt(1 - k_transverse_sq[open_modes] / k_fermi**2).mean()
assert abs(counted_modes / modes - 1) < 0.01  # finite-width counting error
assert abs(mode_cosine - 2 / 3) < 0.01

contact_resistance = const.h / (2 * const.e**2 * modes)
electron_density = k_fermi**3 / (3 * np.pi**2)
fermi_speed = const.hbar * k_fermi / const.m_e
relaxation_time = mean_free_path / fermi_speed
drude_resistivity = const.m_e / (
    electron_density * const.e**2 * relaxation_time)

# The resistance slope of long conductors must be the Drude resistivity.
R_20, R_40 = [contact_resistance / solve_slab(s)[0] for s in (20.0, 40.0)]
slope_resistivity = (R_40 - R_20) * area / (20 * mean_free_path)
assert abs(slope_resistivity / drude_resistivity - 1) < 1e-6

print("Lengths in units of lambda; T and m are dimensionless")
for length in (0.1, 0.3, 1.0, 3.0, 10.0, 100.0):
    T, m = solve_slab(length)[:2]
    print(f"L={length:5.1f}: T Boltzmann={T:.5f}, "
          f"T interpolation={interpolation(length):.5f}, m={m:.4f}")
print(f"Short conductor, L={short_length}: (1-T)/L = {short_slope:.4f}")
print(f"Largest relative excess of interpolation: "
      f"{100 * relative_excess[worst]:.2f} % at L={scan_lengths[worst]:.2f}")
m_long = solve_slab(100.0)[1]
print(f"Long conductor (L=100): 2m = {2 * m_long:.4f}; 4/3 = {4 / 3:.4f}")
print(f"Extra resistance at L=100 / contact resistance: "
      f"{100 * (1.5 * m_long - 1):.2f} %")
print(f"Change of T from 24 to 40 directions: {convergence:.1e}")
print(f"Random walk, carriers per length: {walkers}")
for length, T_walk, T_error, m_walk, m_error in walk_rows:
    print(f"L={length:.0f}: T={T_walk:.4f} +/- {T_error:.4f}, "
          f"m={m_walk:.4f} +/- {m_error:.4f}")
print("Worked example")
print(f"Fermi wave number: {k_fermi * nm:.1f} nm^-1")
print(f"Mean free path: {mean_free_path / nm:.1f} nm")
print(f"Width of square section: {width / nm:.1f} nm")
print(f"Section area: {area / nm**2:.1f} nm^2")
print(f"L0: {L0 / nm:.1f} nm")
print(f"Modes per spin, area formula: {modes:.1f}")
print(f"Modes per spin, counted: {counted_modes}")
print(f"Mean cosine of counted modes: {mode_cosine:.4f}")
print(f"Ballistic contact resistance: {contact_resistance:.4f} ohm")
print(f"Drude resistivity: {drude_resistivity * 1e8:.4f} microohm cm")
print(f"Resistivity from Boltzmann slope: "
      f"{slope_resistivity * 1e8:.4f} microohm cm")
for example_length in (10 * nm, 40 * nm, 400 * nm):
    scaled = example_length / mean_free_path
    T = solve_slab(scaled)[0]
    T_simple = interpolation(scaled)
    ohmic = drude_resistivity * example_length / area
    R_simple = contact_resistance / T_simple
    assert abs(R_simple / (contact_resistance + ohmic) - 1) < 1e-8
    print(f"L={example_length / nm:.0f} nm: T Boltzmann={T:.4f}, "
          f"T interpolation={T_simple:.4f}")
    print(f"  R Boltzmann={contact_resistance / T:.3f} ohm, "
          f"R interpolation={R_simple:.3f} ohm, Ohmic part={ohmic:.3f} ohm")
print("checks complete")
```

It prints:

```
Lengths in units of lambda; T and m are dimensionless
L=  0.1: T Boltzmann=0.91570, T interpolation=0.93023, m=0.6780
L=  0.3: T Boltzmann=0.79358, T interpolation=0.81633, m=0.6901
L=  1.0: T Boltzmann=0.55341, T interpolation=0.57143, m=0.7047
L=  3.0: T Boltzmann=0.30164, T interpolation=0.30769, m=0.7101
L= 10.0: T Boltzmann=0.11675, T interpolation=0.11765, m=0.7104
L=100.0: T Boltzmann=0.01315, T interpolation=0.01316, m=0.7104
Short conductor, L=0.001: (1-T)/L = 0.9962
Largest relative excess of interpolation: 3.37 % at L=0.71
Long conductor (L=100): 2m = 1.4209; 4/3 = 1.3333
Extra resistance at L=100 / contact resistance: 6.57 %
Change of T from 24 to 40 directions: 3.8e-10
Random walk, carriers per length: 800000
L=1: T=0.5525 +/- 0.0006, m=0.7051 +/- 0.0003
L=4: T=0.2461 +/- 0.0005, m=0.7103 +/- 0.0005
Worked example
Fermi wave number: 12.0 nm^-1
Mean free path: 30.0 nm
Width of square section: 20.0 nm
Section area: 400.0 nm^2
L0: 40.0 nm
Modes per spin, area formula: 4583.7
Modes per spin, counted: 4581
Mean cosine of counted modes: 0.6670
Ballistic contact resistance: 2.8157 ohm
Drude resistivity: 2.8157 microohm cm
Resistivity from Boltzmann slope: 2.8157 microohm cm
L=10 nm: T Boltzmann=0.7769, T interpolation=0.8000
  R Boltzmann=3.624 ohm, R interpolation=3.520 ohm, Ohmic part=0.704 ohm
L=40 nm: T Boltzmann=0.4853, T interpolation=0.5000
  R Boltzmann=5.802 ohm, R interpolation=5.631 ohm, Ohmic part=2.816 ohm
L=400 nm: T Boltzmann=0.0904, T interpolation=0.0909
  R Boltzmann=31.158 ohm, R interpolation=30.973 ohm, Ohmic part=28.157 ohm
checks complete
```
